\section*{How many data backgrounds does a word need for coupling faults between its own bits?}

\textbf{Question.} I am writing a test for a DRAM with a 64-bit data path and no check bits. A write sets all bits of a word at once, so I have to choose whole words as data backgrounds. I want every pair of bits to pass through 00, 01, 10 and 11. My test applies each data background together with its complement. Numbering the bits in binary and using one striped background per binary digit tells any two bits apart, which suggests $\lceil\log_2 B\rceil$ backgrounds for $B$ bits. I have also been given the value $1+\lceil\log_2 B\rceil$. Which is the minimum, and how is it proved?

\textbf{Answer.} The minimum is $1+\lceil\log_2 B\rceil$ for every $B\ge 2$. Telling two bits apart secures the states 01 and 10. The states 00 and 11 need a background in which the two bits agree, and this second requirement costs one more background.

\subsection*{Premises and counting convention}

\begin{enumerate}
\item The word has bits $i=0,1,\dots,B-1$ with $B\ge 2$. There are no check bits, and each of the $2^B$ words can be written.
\item A background is a word $b_m$ with bits $b_m(i)\in\{0,1\}$. Its complement $\bar b_m$ has bits $1-b_m(i)$.
\item The test writes and reads each background and its complement. The pair $(b_m,\bar b_m)$ counts as one background, so $k$ backgrounds mean $2k$ written words.
\item At most one fault is present. It is a state coupling fault: while bit $i$ holds $x$, bit $j$ is forced to $y$. Otherwise both bits hold what was last written.
\end{enumerate}

\subsection*{Why all four states are needed}

Take the fault in which $x$ in bit $i$ forces $y$ in bit $j$. If a written word has $x$ in bit $i$ and $1-y$ in bit $j$, the read returns $y$ in bit $j$ and exposes the fault. In any other word, either bit $i$ does not hold $x$ and nothing is forced, or bit $j$ was to hold $y$ anyway. The read then agrees with the written word. Hence the fault is detected if and only if the pair $(i,j)$ is placed in the state $(x,1-y)$.

As $x$ and $y$ run through 0 and 1, the state $(x,1-y)$ runs through all four states once. Detecting all four faults is therefore equivalent to placing the pair in all four states.

A fixed inversion between a data bit and its stored charge does not alter this requirement. It maps the four states of a pair one-to-one onto the four states, so covering all data states also covers all charge states.

\subsection*{The condition on one pair}

If $b_m(i)=b_m(j)$, the background and its complement supply exactly the states 00 and 11. If $b_m(i)\ne b_m(j)$, they supply exactly 01 and 10. A pair thus meets all four states if and only if its bits agree in at least one background and differ in at least one.

Let $e_{ij}$ be the number of backgrounds in which the bits agree and $d_{ij}$ the number in which they differ. Then $e_{ij}+d_{ij}=k$. Each agreement contributes $+1$ and each difference $-1$ to
\begin{equation}
g_{ij}=\sum_{m}(-1)^{b_m(i)+b_m(j)}=e_{ij}-d_{ij}.
\end{equation}
The sum equals $k$ when $d_{ij}=0$ and $-k$ when $e_{ij}=0$. The condition for a covered pair is therefore
\begin{equation}
e_{ij}\ge 1\ \text{ and }\ d_{ij}\ge 1
\quad\Longleftrightarrow\quad |g_{ij}|<k .
\end{equation}

Now collect the values that bit $i$ takes in the $k$ backgrounds into a column $c_i\in\{0,1\}^k$. The same condition reads
\begin{equation}
c_i\ne c_j \quad\text{and}\quad c_i\ne\bar c_j ,
\end{equation}
where $\bar c_j$ is the complement of $c_j$ in every entry. The first inequality provides a difference, the second an agreement.

\subsection*{Lower bound}

At least one background is needed, because with $k=0$ no state is written. For $k\ge1$ a column never equals its own complement. The $2^k$ possible columns therefore split into $2^{k-1}$ classes $\{c,\bar c\}$ of two members each. By the condition above, two bits of the word may not draw their columns from the same class. A word of $B$ bits needs $B$ different classes, so
\begin{equation}
B\le 2^{k-1}\quad\Longrightarrow\quad k-1\ge\log_2 B .
\end{equation}
Since $k-1$ is an integer,
\begin{equation}
k\ge 1+\lceil\log_2 B\rceil .
\end{equation}

The same argument counts the valid choices. Assign columns to the bits in turn. Each column already used excludes itself and its complement, and the excluded classes do not overlap. The number of valid assignments is
\begin{equation}
N(B,k)=\prod_{r=0}^{B-1}\left(2^k-2r\right)
\qquad\text{for } B\le 2^{k-1},
\end{equation}
and it is zero for larger $B$. The product itself also vanishes there, because it then contains the factor with $r=2^{k-1}$.

\subsection*{A construction that reaches the bound}

Let $q=\lceil\log_2 B\rceil$, so that $B\le 2^q$ and every bit number $i$ has a binary form with $q$ digits. Take one solid background and $q$ striped ones:
\begin{equation}
b_0(i)=0,\qquad
b_m(i)=\left\lfloor \frac{i}{2^{m-1}}\right\rfloor \bmod 2,
\quad m=1,\dots,q .
\end{equation}
Background $b_m$ with $m\ge1$ holds digit $m$ of the bit number, counted from the least significant. Along the word it consists of alternating runs of $2^{m-1}$ zeros and $2^{m-1}$ ones, the last run being cut off where the word ends.

For $i\ne j$ the binary forms differ in some digit, so the two bits differ in that striped background. They agree in $b_0$. Every pair satisfies both requirements with $q+1$ backgrounds. Together with the lower bound this proves
\begin{equation}
\boxed{\,k_{\min}=1+\lceil\log_2 B\rceil,\qquad B\ge2\,}
\end{equation}

\subsection*{What is lost with too few backgrounds}

Suppose $k\ge1$ backgrounds are used and the columns of the word occupy $C\le 2^{k-1}$ classes, with $n_s\ge1$ bits in class $s$. The uncovered pairs are those inside a class, so their number is
\begin{equation}
U=\sum_{s=1}^{C}\frac{n_s(n_s-1)}{2}.
\end{equation}
For every integer $n\ge1$,
\begin{equation}
\frac{n(n-1)}{2}-(n-1)=\frac{(n-1)(n-2)}{2}\ge0 .
\end{equation}
Summing over the classes and using $\sum_s n_s=B$ gives
\begin{equation}
U\ge\sum_{s=1}^{C}(n_s-1)=B-C\ge B-2^{k-1}.
\end{equation}

For $B=2^q$, the $q$ stripes without the solid background attain this bound. Their columns are all the $q$-digit binary forms, and each class contains two of them, those of $i$ and $B-1-i$. These two bits differ in every stripe and never reach 00 or 11. There are $B/2=B-2^{q-1}$ such pairs.

\subsection*{Illustration: the 64-bit data path}

For $B=64$ the number of binary digits is $q=6$, and
\begin{equation}
k_{\min}=1+6=7.
\end{equation}
The backgrounds are the solid word and the stripes with runs of $2^{m-1}$ equal bits, $m=1,\dots,6$. With the complements, the test writes and reads 14 words at each address. This places all 2016 pairs of bits in all four states.

With the 6 stripes alone, there are 32 classes for 64 bits, and 32 pairs remain uncovered. One of them consists of bits 0 and 63: every stripe gives them opposite values, so they pass through 01 and 10 but not through 00 and 11. The solid background and its complement supply the two missing states for this pair and for all the others.